Student: You say that the phase shift of a Dirac particle tends to a constant as the energy goes to infinity. But a faster particle spends less time in the potential. Why should the phase shift not vanish?

Lecturer: We shall derive it, and the premises come first. A particle of mass m and total energy W > mc² obeys the one-particle Dirac equation, with a potential energy V(r) that enters through W − V. The potential is real, bounded, piecewise continuous and zero beyond a radius R. The wave number is k = √(W² − m²c⁴)/(ħc). A partial wave carries the label κ, equal to −(l + 1) for j = l + 1/2 and to l for j = l − 1/2. We write s for the sign of κ, and l̄ = l − s for the orbital quantum number of the lower component. The upper and lower components are (G/r)Ω_κ and i(F/r)Ω_(−κ), with spinor harmonics that obey (σ·r̂)Ω_κ = −Ω_(−κ). The radial equations are then

ħc (dG/dr + κG/r) = (W + mc² − V) F,
ħc (dF/dr − κF/r) = −(W − mc² − V) G.   (1)

Student: Those are equations for two amplitudes. Where is the phase?

Lecturer: Take the Riccati-Bessel functions ĵ_l(z) = z j_l(z) and n̂_l(z) = z y_l(z), which behave at large z as sin(z − lπ/2) and −cos(z − lπ/2). With z = kr, form

u = ĵ_l cos δ − n̂_l sin δ,   ū = ĵ_l̄ cos δ − n̂_l̄ sin δ.

At constant δ the Bessel recurrences give

du/dz = −κu/z + sū,   dū/dz = κū/z − su.   (2)

So G = u and F = sηū solve (1) for V = 0, where η = √((W − mc²)/(W + mc²)). With the potential present, put G = Au and F = sηAū, and let A and δ depend on r. The free terms cancel by (2). With primes for d/dr, what remains is

A′u + Aδ′ ∂u/∂δ = −(V/ħc) sηAū,
A′ū + Aδ′ ∂ū/∂δ = (V/ħc) sAu/η.

Multiply the first line by ū and the second by u, and subtract. The factor of Aδ′ is the Bessel cross product ĵ_l n̂_l̄ − n̂_l ĵ_l̄, which equals s. This leaves the variable-phase equation

dδ/dr = −(V/ħc)(u²/η + ηū²)
= −[V/(ħ²c²k)] [(W + mc²)u² + (W − mc²)ū²].   (3)

The regular solution starts from δ(0) = 0. Cutting the potential off at r freezes δ there, so δ(r) is the phase shift of the truncated potential and δ(R) is that of the whole.

Student: A phase shift is defined modulo π. Can its sign mean anything?

Lecturer: The starting value and continuity fix the multiple of π. Because the cross product is not zero, u and ū cannot vanish together, and the bracket in (3) is positive. A potential of one sign therefore gives a phase shift of the opposite sign, whatever its strength.

Now let W → ∞ at fixed κ, so that η → 1. At large z, u tends to sin(z − lπ/2 + δ) and sū to the cosine of the same argument. Hence u² + ū² tends to 1, and δ drops out of the right side of (3).

Student: Not near the origin. However large k is, there is a region where kr is small and n̂ diverges.

Lecturer: Split the range at a fixed z = Z. Below Z, equations (1), written in z, differ from the free ones by terms proportional to V/(ħck). These tend to zero, and so does the phase gathered there. Above Z, u² + ū² = 1 + O(1/Z) for every δ. Letting first W and then Z go to infinity gives

δ(R) → −(1/ħc) ∫₀^R V dr.   (4)

Student: Infinite compared with what? I see several energies in the problem.

Lecturer: Count them for the spherical well, V = −V₀ for r < R, with V₀ > 0. The six quantities ħ, c, m, V₀, R and W contain three independent dimensions, so they form three dimensionless groups. We choose

x = kR,   g = V₀R/(ħc),   μ = mcR/ħ,

and abbreviate w = WR/(ħc) = √(x² + μ²). Then η = x/(w + μ) = (w − μ)/x, and the speed outside the well is v = cx/w. With ρ = r/R and z = xρ, equation (3) becomes

dδ/dρ = gB,
B = u²/η + ηū² = (w/x)(u² + ū²) + (μ/x)(u² − ū²).   (5)

From here on, δ without an argument is the value at ρ = 1. It depends on x, g, μ and κ, so it is unchanged if R is multiplied by a factor and m, V₀ and W are divided by that factor. The limit (4) reads δ → g.

Student: Equation (5) is nonlinear. What can we check its limits against?

Lecturer: Against direct matching. Inside the well the regular solution is a free one with w replaced by w + g. Its scaled wave number is q = √((w + g)² − μ²), and η becomes η_in = q/(w + g + μ). Continuity of F/G at the edge requires

η ū/u = η_in ĵ_l̄(q)/ĵ_l(q),   (6)

with u and ū taken at z = x. For κ = −1 we have u = sin(z + δ) and ū = u/z − cos(z + δ), so that

x cot(x + δ) = D,
D = 1 − b(1 − q cot q),   b = (w + μ)/(w + g + μ).   (7)

The branch follows from counting nodes. At a node of G, the angle xρ + δ(ρ) passes a multiple of π, and by (5) it passes upward. The angle qρ counts the same nodes. So x + δ and q lie between the same consecutive multiples of π. Call this the node rule.

Student: Start with a weak well, then.

Lecturer: Insert δ = gδ₁ + g²δ₂ + … into (5) and compare powers of g:

δ₁(ρ) = ∫₀^ρ (ĵ_l²/η + ηĵ_l̄²) dρ′,
δ₂ = −2 ∫₀¹ (ĵ_l n̂_l/η + ηĵ_l̄ n̂_l̄) δ₁(ρ) dρ.

Put ν = |κ|, P = ĵ_(ν−1) and Q = ĵ_ν. From (2), P² + Q² is the z-derivative of z(P² + Q²) − 2νPQ, and P² − Q² is the z-derivative of PQ. At the edge, with P and Q taken at z = x,

δ₁ = (w/x)(P² + Q² − 2νPQ/x) − sμPQ/x².   (8)

For large x at fixed κ this is (w/x)[1 + O(1/x)], so gδ₁ ≈ V₀R/(ħv).

Student: That is the depth times the time of passage, divided by ħ. So my argument holds.

Lecturer: It holds, but the time R/v does not fall below R/c. The factor w/x = √(1 + μ²/x²) decreases as μ/x for x ≪ μ and levels off at 1 for x ≫ μ. The crossover is at x = μ, where the momentum equals mc.

For the other end, use the series ĵ_l = [z^(l+1)/(2l + 1)!!] [1 − z²/(2(2l + 3)) + …] in the integral. For κ = −(l + 1) it gives

δ₁ = (w + μ) x^(2l+1) / ((2l + 3)[(2l + 1)!!]²)
× [1 − (x²/(2l + 5))(1 − η²/(2l + 3)) + …].   (9)

This serves for small x, and also for l ≫ x².

Student: So the first-order phase vanishes at low energy. But (5) contains 1/η, which diverges there. Why should I trust the first order?

Lecturer: We can find its range from (7). Take κ = −1 and μ > 0. At x = 0 we have q₀ = √(g(g + 2μ)), b₀ = 2μ/(2μ + g) and D₀ = 1 − b₀(1 − q₀ cot q₀). Since w = μ + x²/(2μ) + …, differentiating D with respect to w gives D = D₀ + D₁x² + …, with

D₁ = (1/(2μ)) [b₀(μ + g)((cot q₀)/q₀ − 1/sin²q₀) − g(1 − q₀ cot q₀)/(2μ + g)²].

Suppose that D₀ is finite and not zero. Expanding δ = Nπ + arctan(x/D) − x, with N an integer, gives

δ = Nπ − (a/R)x − [D₁/D₀² + 1/(3D₀³)]x³ + O(x⁵),
a = R(1 − 1/D₀).   (10)

Here a is the scattering length. For q₀ < π the node rule gives N = 0 if D₀ > 0 and N = 1 if D₀ < 0.

For a weak well, use q₀ cot q₀ = 1 − q₀²/3 − q₀⁴/45 − … and b₀q₀² = 2μg. Then

−a/R = (2μg/3) [1 + 4μg/5 + O(g²)].

The prefactor agrees with (9) at l = 0. The expansion runs in q₀² and in 2μg, which is smaller than q₀². So at low energy the first order holds for g(g + 2μ) ≪ 1, which for large μ is a stronger demand than g ≪ 1.

Student: You excluded D₀ = 0. What happens near it?

Lecturer: The scattering length diverges. The ratio of the cubic to the linear term in (10) approaches x²/(3D₀²) in magnitude, so the range of the linear law shrinks to x ≪ |D₀|. The smallest strength g_c at which D₀ vanishes solves

q₀ cot q₀ = −g/(2μ),   g = √(q₀² + μ²) − μ,

with q₀ between π/2 and π. For large μ the right side of the first equation is small. Setting q₀ = π/2 + ε and g ≈ π²/(8μ) gives ε = π/(8μ²). For small μ, tan q₀ ≈ −2μ, so q₀ ≈ π − 2μ. Putting these roots into the second equation yields

g_c = (π²/(8μ)) [1 − (π² − 8)/(16μ²) + …]   for μ ≫ 1,
g_c = π − 3μ + …   for μ ≪ 1.   (11)

The critical depth thus scales as ħ²/(mR²) for a wide well and as ħc/R for a narrow one. The two leading terms cross at μ = π/8.

Student: And if I make the well far deeper than that, at fixed energy?

Lecturer: Stay with κ = −1. By the node rule, δ differs from q − x by less than π, and equals it whenever q is a multiple of π. So δ follows q, whose slope dq/dg = (w + g)/q is c divided by the speed inside the well. That slope approaches 1 once q ≫ μ. For g ≫ w,

q = g + w − μ²/(2g) + O(1/g²),

while b → 0 and bq → w + μ. Equation (7) tends to

x cot(x + δ) = 1 + (w + μ) cot(g + w).

Hence δ − g approaches a bounded function of g with period π, and δ/g = 1 + O(1/g). A deep well gives δ/g → 1, whereas high energy gives the stronger statement δ − g → 0.

Student: How fast? Your proof of (4) dropped terms of order 1/z, so I would guess a correction of order 1/x.

Lecturer: That order cancels. Keep g, μ and κ fixed and arbitrary. For a free solution put u = M sin Θ and sū = M cos Θ. Then (2) gives

dΘ/dz = 1 − (κ/z) sin 2Θ.

Iterate in 1/z about ζ = z − lπ/2 + δ. The first iteration gives an oscillating term, and the mean of cos²2ζ in the second gives a smooth one:

Θ = ζ + (κ² + κ cos 2ζ)/(2z) + O(1/z²).

The higher coefficients are also periodic in ζ. Outside the edge we need z = x and ζ = x − lπ/2 + δ. Inside we need z = q and ζ = q − lπ/2. The matching condition (6) becomes tan Θ_out = (η/η_in) tan Θ_in. Up to terms of order 1/x³,

q − x = g + gμ²/(2x²),
1/q − 1/x = −g/x²,
η/η_in = 1 − gμ/x².

The last relation gives Θ_out = Θ_in − (gμ/(2x²)) sin 2Θ_in. The 1/z terms on the two sides differ at order 1/x², and the 1/z² terms differ at order 1/x³. With the multiple of π fixed by (4),

δ = g + (g/(2x²)) [μ² − κ² − κ cos θ − μ sin θ] + O(1/x³),
θ = 2(x + g) − lπ.   (12)

These expansions take x large against μ, g and κ². The μ² term is the expansion of c/v. The terms in θ oscillate with the phase 2kR that belongs to the edge, and their joint amplitude is √(μ² + κ²). The leading relative correction is therefore at most

[|μ² − κ²| + √(μ² + κ²)]/(2x²)

in magnitude.

Student: I still object to the limit. It gives every partial wave the same phase g, even a wave whose angular momentum keeps it outside the well.

Lecturer: The limit is taken at fixed κ, and it is not uniform in κ. The smooth part of (12) contains κ²/x², which sets the crossover at |κ| ≈ x, where the distance |κ|/k equals R. Far beyond it, for l ≫ x², equation (9) shows that δ₁ falls faster than any power of l. Equation (8) covers the range between, and we shall evaluate it there.

Student: That leaves the mass. I want to recover the Schrödinger equation.

Lecturer: Let μ → ∞ at fixed x and fixed U = 2μg = 2mV₀R²/ħ², neither of which contains c. Then g/η = (U/x)[1 + x²/(4μ²) + …] and gη = Ux/(4μ²) + …, so (5) becomes

dδ/dρ = (U/x) [u² + (x²/(4μ²))(u² + ū²)] + O(1/μ⁴).   (13)

The leading term is the variable-phase equation of the Schrödinger problem, the same for both values of j. The dependence on j enters through ū at order 1/μ², and this is the spin-orbit coupling. At first order in g we can find it for any μ. For l ≥ 1 the recurrences give ĵ_(l−1)² − ĵ_(l+1)² = (2l + 1) d(ĵ_l²/z)/dz. The integral for δ₁ then leaves a term at the edge:

δ₁(κ = l) − δ₁(κ = −l − 1) = (2l + 1) η ĵ_l(x)²/x².   (14)

It is not negative, so at this order the well gives j = l − 1/2 at least as much phase as j = l + 1/2.

Student: The correction in (13) carries x²/μ². Does the splitting then become a vanishing fraction of the phase for a slow particle?

Lecturer: No. For κ = l the lower component contains ĵ_(l−1), whose square has two powers of x fewer than ĵ_l², and this cancels the x². Divide (14) by (9) and let x → 0:

δ₁(κ = l)/δ₁(κ = −l − 1) → 1 + (2l + 1)(2l + 3)/(4μ²).   (15)

So the Schrödinger limit needs 4μ² ≫ (2l + 1)(2l + 3) as well as x ≪ μ. At first order in g, the p-wave splitting at threshold equals the j = 3/2 phase when μ = √15/2.

Student: And for small mass?

Lecturer: At μ = 0, equation (5) has B = u² + ū². Reversing κ exchanges u and ū, so the two waves of equal j and opposite parity have the same phase shift for every g. The leading correction to B is (μ/x)(u² − ū²), and by (8) it splits them at first order in g by

δ₁(κ = −ν) − δ₁(κ = ν) = 2μPQ/x².

The small parameter in B is μ/x, so a small mass still matters at low enough energy. For κ = −1 and x ≪ 1, equation (9) gives δ₁ ≈ (w + μ)x/3. This is 2μx/3 for x ≪ μ and x²/3 for μ ≪ x ≪ 1, and the two forms cross at x = 2μ.

Student: Put in numbers. Are a few MeV enough to count as infinite energy?

Lecturer: Take an electron in a model well with an assumed radius R = 1000 fm and an assumed depth V₀ = 0.2 MeV. All the results belong to this model. The energy unit is ħc/R = 0.197 MeV, and mc² = 0.511 MeV, so μ = 2.590 and g = 1.0135. In terms of the kinetic energy T = W − mc², the point x = 1 lies at T = 0.0368 MeV and the crossover x = μ at T = 0.212 MeV.

The root of D₀ = 0 is g_c = 0.4683, a depth of 0.0924 MeV, and the large-μ form in (11) gives 0.4681. Our well is deeper than this. It has q₀ = 2.51, which is below π, and D₀ = −2.67, so N = 1 and the phase starts from π. The scattering length is a = 1374 fm, and D₁ = −1.98. The ratio (15) of the first-order p-wave phases is 1.56.

Here are the phases for κ = −1, in radians. A dash marks a series that is not evaluated.

T in MeV | x | δ from (7) | gδ₁ from (8) | series (10) | series (12)
0.001 | 0.162 | 2.9201 | 0.2824 | 2.9201 | –
0.01 | 0.515 | 2.4698 | 0.8628 | 2.4744 | –
0.1 | 1.70 | 1.4753 | 1.8596 | 2.2535 | 2.4771
1 | 7.21 | 1.0754 | 1.0440 | – | 1.0788
3 | 17.6 | 1.0254 | 1.0245 | – | 1.0262
10 | 53.2 | 1.0141 | 1.0149 | – | 1.0141

Series (10) is within 1% of (7) in the first two rows, and series (12) is within 1% in the last three. In the third row x lies between 1 and μ, and both series miss by more than a tenth. The bound on the leading relative correction in (12) drops to 1% at x = 20.6, which is T = 3.58 MeV. At 10 MeV the phase from (7) differs from g by 0.054%.

Student: In the first row the first-order phase is less than a fifth of the full one, yet in the last row it is within 1% of it. How can that be, when g is close to 1 throughout?

Lecturer: The expansion parameter changes with the energy. At threshold it is g(g + 2μ) = 6.28. At high energy the limit (4) is itself linear in g. In (12) the higher powers of g first appear through θ, in a term of order 1/x², so the first order becomes the whole phase as x → ∞.

The condition on κ remains. At T = 10 MeV, where x = 53.2, equation (8) gives δ₁ = 1.00 for κ = −1, 0.887 for κ = −25, 0.322 for κ = −50 and 4.2 × 10⁻¹⁴ for κ = −75. The first-order phase is thus close to the limit g for |κ| ≪ x, and it falls away around |κ| = x.